# One-sided differences for the radial Dirac equation: Wilson term and error order: verification in Python

```python
"""Radial Dirac equation with one-sided differences (Hartree atomic units).

Result under test: forward differences for P and backward for Q (s=+1), or the
reverse (s=-1), give a symmetric matrix equal to the central-difference matrix
plus s*(c*h/2)*sigma_x*(second difference). With s = -sign(kappa) there are no
doubled states. Energy error: a*h + O(h^2), a = -s*c*integral(P' Q' dr).
Symbols: P, Q radial components; kappa angular quantum number; h grid spacing;
energies are measured from m c^2; V = -Z/sqrt(r^2 + b^2); box radius R.
"""
import math
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, simpson
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq

C = 1.0 / constants.alpha
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
Z, B, R = 60.0, 0.02, 1.0
R_START, R_MATCH = 1e-5, 0.03
E_LOW, E_HIGH = -5000.0, -105.0


def potential(r):
    return -Z / np.sqrt(r * r + B * B)


# ---------- reference: two-sided shooting, no difference matrix ----------
def rhs(r, y, energy, kappa, c):
    w = energy + Z / math.sqrt(r * r + B * B)
    return [-kappa * y[0] / r + (w + 2 * c * c) * y[1] / c,
            kappa * y[1] / r - w * y[0] / c]


def integrate_both(energy, kappa, c, rtol, grids=(None, None)):
    """Regular solution from the origin, decaying one from R (|kappa| = 1)."""
    w0 = energy - potential(0.0)
    if kappa < 0:
        start = [1.0, -w0 * R_START / (3 * c)]
    else:
        start = [(w0 + 2 * c * c) * R_START / (3 * c), 1.0]
    w_end = energy - potential(R)
    decay = math.sqrt(-w_end * (2 * c * c + w_end)) / c
    end = [1.0, -decay * c / (2 * c * c + w_end)]
    options = dict(method="DOP853", rtol=rtol, atol=1e-13,
                   args=(energy, kappa, c))
    out = solve_ivp(rhs, (R_START, R_MATCH), start, t_eval=grids[0], **options)
    inn = solve_ivp(rhs, (R, R_MATCH), end, t_eval=grids[1], **options)
    assert out.success and inn.success
    return out.y, inn.y


def mismatch(energy, kappa, c, rtol):
    out, inn = integrate_both(energy, kappa, c, rtol)
    po, qo, pi, qi = out[0, -1], c * out[1, -1], inn[0, -1], c * inn[1, -1]
    return (po * qi - qo * pi) / (math.hypot(po, qo) * math.hypot(pi, qi))


def true_levels(kappa, c, count):
    energies = -np.geomspace(2990.0, -E_HIGH, 26)
    levels, previous = [], mismatch(energies[0], kappa, c, 1e-7)
    for left, right in zip(energies[:-1], energies[1:]):
        current = mismatch(right, kappa, c, 1e-7)
        if previous * current < 0:
            levels.append(brentq(mismatch, left, right,
                                 args=(kappa, c, 1e-11), xtol=1e-8))
            if len(levels) == count:
                break
        previous = current
    assert len(levels) == count
    return np.array(levels)


def orbital_integrals(energy, kappa, c):
    """-s*c*int P'Q', c*int |P'Q'|, and (1/2) int r (d(P/r)/dr)^2."""
    grids = (np.linspace(R_START, R_MATCH, 3001), np.linspace(R, R_MATCH, 8001))
    out, inn = integrate_both(energy, kappa, c, 1e-11, grids)
    inn = inn * (out[0, -1] / inn[0, -1])
    totals = np.zeros(4)
    for r, (p, q) in ((grids[0], out), (grids[1][::-1], inn[:, ::-1])):
        w = energy - potential(r)
        dp = -kappa * p / r + (w + 2 * c * c) * q / c
        dq = kappa * q / r - w * p / c
        du = (dp - p / r) / r
        for i, f in enumerate((p * p + q * q, dp * dq, abs(dp * dq),
                               0.5 * r * du * du)):
            totals[i] += simpson(f, x=r)
    s = -np.sign(kappa)
    return (-s * c * totals[1] / totals[0], c * totals[2] / totals[0],
            totals[3] / totals[0])


# ---------- difference matrices ----------
def one_sided(h, kappa, s):
    """Diagonal and off-diagonal of the one-sided matrix, unknowns alternating."""
    r = h * np.arange(1, round(R / h))
    v = potential(r)
    diagonal, off = np.empty(2 * r.size), np.empty(2 * r.size)
    p_place = 0 if s > 0 else 1
    diagonal[p_place::2] = v
    diagonal[1 - p_place::2] = v - 2 * C * C
    off[0::2] = C * (-s / h + kappa / r)
    off[1::2] = s * C / h
    return diagonal, off[:-1]


def one_sided_levels(h, kappa, s, top=E_HIGH):
    return np.sort(eigh_tridiagonal(*one_sided(h, kappa, s), eigvals_only=True,
                                    select="v", select_range=(E_LOW, top)))


def central(h, kappa):
    r = h * np.arange(1, round(R / h))
    n = r.size
    d0 = (np.eye(n, k=1) - np.eye(n, k=-1)) / (2 * h)
    v, k = np.diag(potential(r)), np.diag(kappa / r)
    return np.block([[v, C * (-d0 + k)],
                     [C * (d0 + k), v - 2 * C * C * np.eye(n)]])


def sign_changes(vector):
    kept = vector[abs(vector) > 1e-6 * abs(vector).max()]
    return int(np.sum(kept[1:] * kept[:-1] < 0)), kept.size


# Wilson form and the exact kappa <-> -kappa copy of the central scheme
h_small = 0.005
n_small = round(R / h_small) - 1
second = (np.eye(n_small, k=1) + np.eye(n_small, k=-1)
          - 2 * np.eye(n_small)) / h_small**2
sigma_x = np.array([[0.0, 1.0], [1.0, 0.0]])
for kappa in (-1, 1, 2):
    for s in (1, -1):
        wilson = central(h_small, kappa) + s * C * h_small / 2 * np.kron(sigma_x, second)
        assert np.allclose(wilson, wilson.T, rtol=0, atol=1e-8)
        tri = np.sort(eigh_tridiagonal(*one_sided(h_small, kappa, s),
                                       eigvals_only=True))
        assert np.allclose(np.linalg.eigvalsh(wilson), tri, rtol=0, atol=1e-6)
copy_gap = np.max(abs(np.linalg.eigvalsh(central(h_small, -1))
                      - np.linalg.eigvalsh(central(h_small, 1))))
assert copy_gap < 1e-6


# Free dispersion: periodic matrices against closed forms
def free_energy(k, h, kind):
    sine, half = np.sin(k * h) / h, 2 * np.sin(k * h / 2) / h
    if kind == "central":
        return np.sqrt(C**4 + C**2 * sine**2)
    if kind == "one-sided":
        return np.sqrt(C**4 + C**2 * half**2)
    return np.sqrt(C**2 * sine**2 + (C**2 + C * h / 2 * half**2)**2)


n_ring, h_ring = 12, 0.01
one = np.eye(n_ring)
forward = (np.roll(one, 1, axis=1) - one) / h_ring
backward = (one - np.roll(one, -1, axis=1)) / h_ring
middle, lap = (forward + backward) / 2, forward @ backward
k_ring = 2 * np.pi * np.arange(n_ring) / (n_ring * h_ring)
ring = {"central": (C**2 * one, -C * middle, C * middle),
        "one-sided": (C**2 * one, -C * backward, C * forward),
        "aligned": (C**2 * one - C * h_ring / 2 * lap, -C * middle, C * middle)}
for kind, (mass, upper, lower) in ring.items():
    found = np.linalg.eigvalsh(np.block([[mass, upper], [lower, -mass]]))
    e = free_energy(k_ring, h_ring, kind)
    assert np.allclose(found, np.sort(np.concatenate([e, -e])), rtol=1e-10)
k_test, h_free = 50.0, 0.001
e_free = math.sqrt(C**4 + C**2 * k_test**2)
free_err = {kind: [free_energy(k_test, x, kind) - e_free
                   for x in (h_free, h_free / 2)]
            for kind in ("one-sided", "aligned")}
assert abs(free_err["one-sided"][0] / free_err["one-sided"][1] - 4) < 0.05
assert abs(free_err["aligned"][0] / free_err["aligned"][1] - 2) < 0.1

# Levels of the model: shooting against one-sided differences
true = {-1: true_levels(-1, C, 3), 1: true_levels(1, C, 2)}
spacings = np.array([5e-4, 2.5e-4, 1.25e-4])
levels, slope_fd, slope_th = {}, {}, {}
for kappa in (-1, 1):
    count = true[kappa].size
    levels[kappa] = np.array([one_sided_levels(h, kappa, -kappa)[:count]
                              for h in spacings])
    assert np.allclose(levels[kappa][-1], true[kappa], rtol=0.02)
    ratio = (levels[kappa][:, 0] - true[kappa][0]) / spacings
    slope_fd[kappa] = (8 * ratio[2] - 6 * ratio[1] + ratio[0]) / 3
    slope_th[kappa], scale, _ = orbital_integrals(true[kappa][0], kappa, C)
    # tolerance is set by the uncancelled integral of |P'Q'|
    assert abs(slope_fd[kappa] - slope_th[kappa]) < 2e-3 * scale
error = levels[-1][:, 0] - true[-1][0]
order = np.log2(error[:-1] / error[1:])
assert np.all(abs(order - 1) < 0.1)

# Mean over the two assignments
reverse = np.array([one_sided_levels(h, -1, -1)[0] for h in spacings])
mean_error = (levels[-1][:, 0] + reverse) / 2 - true[-1][0]
mean_order = np.log2(abs(mean_error[:-1] / mean_error[1:]))
assert np.all(abs(mean_order - 2) < 0.3)

# Sign changes of P in the one-sided scheme
_, vectors = eigh_tridiagonal(*one_sided(5e-4, -1, 1), select="v",
                              select_range=(E_LOW, E_HIGH))
nodes = [sign_changes(vectors[0::2, i])[0] for i in range(3)]
assert nodes == [0, 1, 2]

# Doubled spectrum of the central scheme
h_central = 0.001
e_central, v_central = eigh(central(h_central, -1),
                            subset_by_value=(E_LOW, E_HIGH))
union = np.sort(np.concatenate([true[-1], true[1]]))
assert np.allclose(e_central[:5], union, rtol=0.01)
i_copy = int(np.argmin(abs(e_central - true[1][0])))
copy_changes, copy_points = sign_changes(v_central[:v_central.shape[0] // 2, i_copy])
assert copy_changes > 0.9 * copy_points

# Wrong assignment for kappa > 0: one false state
h_false = spacings[1]
false_level = one_sided_levels(h_false, 1, 1)[0]
assert abs(false_level - potential(h_false)) < 1e-6
extra = [one_sided_levels(h_false, k, 1, -150.0).size
         - one_sided_levels(h_false, k, -1, -150.0).size for k in (1, 2, 3)]
assert extra == [1, 1, 1]

# Nonrelativistic limit of the slope for the lowest s state
c_large = 30 * C
e_nr = true_levels(-1, c_large, 1)[0]
slope_nr, _, slope_nr_formula = orbital_integrals(e_nr, -1, c_large)
assert slope_nr_formula > 0
assert abs(slope_nr / slope_nr_formula - 1) < 0.01

print(f"speed of light c = {C:.6f} a.u.")
print(f"model: Z = {Z:.0f}, b = {B} bohr, box R = {R} bohr")
print(f"central scheme, largest kappa=-1/+1 level difference = {copy_gap:.1e} hartree")
print(f"free test: k = {k_test} 1/bohr, kinetic energy = {e_free - C**2:.4f} hartree")
for kind, values in free_err.items():
    print(f"free error, {kind} Wilson term, h = {h_free} bohr: {values[0]:.5f} hartree")
    print(f"free error, {kind} Wilson term, h = {h_free/2} bohr: {values[1]:.5f} hartree")
for kind in ("central", "one-sided"):
    edge = free_energy(np.pi / h_free, h_free, kind) - C**2
    print(f"free kinetic energy at k = pi/h, h = {h_free} bohr, {kind}: {edge:.3f} hartree")
for kappa in (-1, 1):
    print(f"shooting levels, kappa = {kappa:+d}:",
          " ".join(f"{x:.5f}" for x in true[kappa]), "hartree")
print(f"lowest level, kappa = -1: {true[-1][0]*HARTREE_EV/1000:.4f} keV")
print(f"central levels, kappa = -1, h = {h_central} bohr:",
      " ".join(f"{x:.3f}" for x in e_central[:5]), "hartree")
print(f"central copy state: {copy_changes} sign changes of P on {copy_points} points")
for kappa in (-1, 1):
    for h, row in zip(spacings, levels[kappa]):
        print(f"one-sided levels, kappa = {kappa:+d}, h = {h:.6f} bohr:",
              " ".join(f"{x:.4f}" for x in row), "hartree")
print("sign changes of P, one-sided, kappa = -1:", *nodes)
for h, x, y in zip(spacings, error, mean_error):
    print(f"lowest s level, h = {h:.6f} bohr: error {x:.5f}, mean-of-two error {y:.6f} hartree")
print("observed order, one-sided:", " ".join(f"{x:.3f}" for x in order))
print("observed order, mean of two:", " ".join(f"{x:.3f}" for x in mean_order))
for kappa in (-1, 1):
    print(f"error slope, kappa = {kappa:+d}: differences {slope_fd[kappa]:.2f}, "
          f"integral {slope_th[kappa]:.2f} hartree/bohr")
print(f"lowest s level with c times 30: {e_nr:.4f} hartree")
print(f"its slope: -c int P'Q' = {slope_nr:.2f}, (1/2) int r u'^2 = "
      f"{slope_nr_formula:.2f} hartree/bohr")
print(f"false state, kappa = +1, s = +1, h = {h_false:.6f} bohr: {false_level:.5f} hartree")
print(f"potential at first grid point: {potential(h_false):.5f} hartree")
print("extra states below -150 hartree for kappa = 1, 2, 3:", *extra)
print("done: every assertion held")
```

Running it gives:

```
speed of light c = 137.035999 a.u.
model: Z = 60, b = 0.02 bohr, box R = 1.0 bohr
central scheme, largest kappa=-1/+1 level difference = 9.9e-11 hartree
free test: k = 50.0 1/bohr, kinetic energy = 1210.9557 hartree
free error, one-sided Wilson term, h = 0.001 bohr: -0.24462 hartree
free error, one-sided Wilson term, h = 0.0005 bohr: -0.06116 hartree
free error, aligned Wilson term, h = 0.001 bohr: 159.99972 hartree
free error, aligned Wilson term, h = 0.0005 bohr: 80.23273 hartree
free kinetic energy at k = pi/h, h = 0.001 bohr, central: 0.000 hartree
free kinetic energy at k = pi/h, h = 0.001 bohr, one-sided: 255935.725 hartree
shooting levels, kappa = -1: -913.11198 -323.59381 -161.17273 hartree
shooting levels, kappa = +1: -404.61092 -187.89072 hartree
lowest level, kappa = -1: -24.8470 keV
central levels, kappa = -1, h = 0.001 bohr: -913.293 -404.711 -323.694 -187.944 -161.223 hartree
central copy state: 731 sign changes of P on 732 points
one-sided levels, kappa = -1, h = 0.000500 bohr: -907.6961 -321.1638 -160.1230 hartree
one-sided levels, kappa = -1, h = 0.000250 bohr: -910.3866 -322.3687 -160.6435 hartree
one-sided levels, kappa = -1, h = 0.000125 bohr: -911.7449 -322.9787 -160.9070 hartree
one-sided levels, kappa = +1, h = 0.000500 bohr: -403.8086 -187.3650 hartree
one-sided levels, kappa = +1, h = 0.000250 bohr: -404.2052 -187.6253 hartree
one-sided levels, kappa = +1, h = 0.000125 bohr: -404.4069 -187.7574 hartree
sign changes of P, one-sided, kappa = -1: 0 1 2
lowest s level, h = 0.000500 bohr: error 5.41586, mean-of-two error -0.071484 hartree
lowest s level, h = 0.000250 bohr: error 2.72535, mean-of-two error -0.017866 hartree
lowest s level, h = 0.000125 bohr: error 1.36708, mean-of-two error -0.004466 hartree
observed order, one-sided: 0.991 0.995
observed order, mean of two: 2.000 2.000
error slope, kappa = -1: differences 10972.25, integral 10972.25 hartree/bohr
error slope, kappa = +1: differences 1641.52, integral 1641.52 hartree/bohr
lowest s level with c times 30: -909.5400 hartree
its slope: -c int P'Q' = 10971.49, (1/2) int r u'^2 = 10971.82 hartree/bohr
false state, kappa = +1, s = +1, h = 0.000250 bohr: -2999.76565 hartree
potential at first grid point: -2999.76565 hartree
extra states below -150 hartree for kappa = 1, 2, 3: 1 1 1
done: every assertion held
```
